# Twinning a <110> fcc nanowire into a <100> wire: a program that tests the result

```python
# Result under test: the fcc {111}<112> twinning shear F = I + s m n^T,
# s = 1/sqrt(2), has largest principal stretch sqrt(2), along <110>;
# a <110> wire that twins completely becomes a <100> wire sqrt(2) times longer.
# n: unit normal of the twin plane; m: unit shear direction; s: shear;
# f: twinned fraction of the original length. Lattice vectors are in units of
# the cubic edge a. Wire dimensions are in nm, stresses in GPa.
# Surface energy or stress in J/m^2 (= N/m) divided by nm gives GPa.
import itertools
import numpy as np
import sympy as sp

ROOT2 = np.sqrt(2.0)
I3 = np.eye(3)
n = np.array([1, 1, 1]) / np.sqrt(3)
m = np.array([1, 1, -2]) / np.sqrt(6)
axis = np.array([1, 1, 0]) / ROOT2
partial = np.array([1, 1, -2]) / 6
shear = np.linalg.norm(partial) / (1 / np.sqrt(3))
F = I3 + shear * np.outer(m, n)
mirror = I3 - 2 * np.outer(n, n)


def in_fcc(points):
    """True for each point that belongs to the fcc lattice of unit edge."""
    doubled = 2 * np.atleast_2d(points)
    whole = np.rint(doubled)
    close = np.all(np.abs(doubled - whole) < 1e-8, axis=1)
    return close & (whole.sum(axis=1).astype(int) % 2 == 0)


# --- Atoms moved layer by layer, compared with the mirror crystal ---
grid = np.array(list(itertools.product(range(-6, 7), repeat=3))) / 2
atoms = grid[in_fcc(grid)]
atoms = atoms[np.linalg.norm(atoms, axis=1) > 0]
layer = np.rint(atoms.sum(axis=1))
moved = atoms + layer[:, None] * partial
reversed_move = atoms - layer[:, None] * partial
assert np.allclose(moved, atoms @ F.T)
assert np.all(in_fcc(moved @ mirror))
assert not np.all(in_fcc(reversed_move @ mirror))
distance = np.linalg.norm(moved, axis=1)
near_count = int(np.sum(np.abs(distance - 1 / ROOT2) < 1e-8))
second_count = int(np.sum(np.abs(distance - 1) < 1e-8))
assert near_count == 12 and second_count == 6
assert abs(distance.min() - 1 / ROOT2) < 1e-8
wrong_distance = np.linalg.norm(reversed_move, axis=1).min()
assert wrong_distance < 0.9 / ROOT2
pair_stretch = distance / np.linalg.norm(atoms, axis=1)
best = atoms[np.argmax(pair_stretch)]
assert abs(pair_stretch.max() - ROOT2) < 1e-10
assert abs(abs(best @ axis) / np.linalg.norm(best) - 1) < 1e-10

# --- Principal stretches: exact algebra and direct search ---
F_exact = sp.eye(3) + sp.Matrix([1, 1, -2]) * sp.Matrix([[1, 1, 1]]) / 6
C_exact = F_exact.T * F_exact
assert C_exact.eigenvals() == {sp.Integer(2): 1, sp.Integer(1): 1,
                               sp.Rational(1, 2): 1}
for vector, value in (((1, 1, 0), 2), ((1, -1, 0), 1),
                      ((0, 0, 1), sp.Rational(1, 2))):
    assert C_exact * sp.Matrix(vector) == value * sp.Matrix(vector)
stretches = np.linalg.svd(F, compute_uv=False)
angles = np.linspace(0, np.pi, 40001)
for trial in (0.2, shear, 1.3):
    searched = np.hypot(np.cos(angles) + trial * np.sin(angles),
                        np.sin(angles)).max()
    assert abs(searched - trial / 2 - np.sqrt(1 + trial**2 / 4)) < 1e-7
left, singular, right = np.linalg.svd(F)
rotation_angle = np.degrees(np.arccos((np.trace(left @ right) - 1) / 2))
new_axis = F @ axis / np.linalg.norm(F @ axis)
kink = np.degrees(np.arccos(axis @ new_axis))
assert abs(rotation_angle - np.degrees(np.arctan(shear / 2))) < 1e-8
assert abs(rotation_angle - kink) < 1e-8

# --- All twinning systems; the shear sense is found from the lattice ---
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
directions = [np.array(v) for v in itertools.product((-2, -1, 1, 2), repeat=3)
              if sorted(map(abs, v)) == [1, 1, 2]]
system_count = to_100 = stay_110 = 0
for normal in map(np.array, ((1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1))):
    reflect = I3 - 2 * np.outer(normal, normal) / 3
    for direction in directions:
        if direction @ normal:
            continue
        trial_F = I3 + np.outer(direction, normal) / 6
        if not np.all(in_fcc(primitive @ (reflect @ trial_F).T)):
            continue
        system_count += 1
        image = np.sort(np.abs(reflect @ trial_F @ np.array([.5, .5, 0])))
        ratio = np.linalg.norm(trial_F @ axis)
        if np.allclose(image, [0, 0, 1]):
            to_100 += 1
            assert abs(ratio - ROOT2) < 1e-10
        else:
            stay_110 += 1
            assert np.allclose(image, [0, .5, .5]) and abs(ratio - 1) < 1e-10
assert (system_count, to_100, stay_110) == (12, 2, 10)

# --- Partly twinned row of atoms with one twin boundary ---
def row_stretches(fraction, bonds=1000):
    index = np.arange(bonds + 1)
    start = round((1 - fraction) * bonds)
    row = index[:, None] * np.array([.5, .5, 0])
    row = row + np.maximum(index - start, 0)[:, None] * partial
    original = bonds / ROOT2
    path = np.linalg.norm(np.diff(row, axis=0), axis=1).sum() / original
    return path, np.linalg.norm(row[-1] - row[0]) / original


for fraction in (0, .25, .5, .8, 1):
    path, chord = row_stretches(fraction)
    assert abs(path - 1 - fraction * (ROOT2 - 1)) < 1e-10
    assert abs(chord - np.sqrt(1 + 2*fraction/3 + fraction**2/3)) < 1e-10
half_path, half_chord = row_stretches(.5)

# --- Gold wire: rough typical inputs and chosen dimensions ---
a_nm, length, short_diagonal = 0.41, 500.0, 20.0
c11, c12, c44 = 190.0, 160.0, 42.0
gamma111, gamma100, surface_stress = 1.3, 1.5, 1.5
load, expansion, heating = 0.5, 14e-6, 100.0
e2 = np.array([1, -1, 0]) / ROOT2
e3 = np.array([0, 0, 1.0])
long_diagonal = ROOT2 * short_diagonal
vertices = np.array([short_diagonal * e2, long_diagonal * e3,
                     -short_diagonal * e2, -long_diagonal * e3]) / 2
to_twin = mirror @ F
twin_vertices = vertices @ to_twin.T
twin_axis = to_twin @ axis
twin_unit = twin_axis / np.linalg.norm(twin_axis)


def edges(points):
    return np.roll(points, -1, axis=0) - points


def section_area(points):
    return np.linalg.norm(np.cross(points, np.roll(points, -1, axis=0))
                          .sum(axis=0)) / 2


def side_area(points, line):
    return np.linalg.norm(np.cross(edges(points), line), axis=1).sum()


for points, line, face in ((vertices, axis, np.ones(3) / np.sqrt(3)),
                           (twin_vertices, twin_axis, np.array([0, 0, 1.]))):
    normals = np.cross(edges(points), line)
    normals /= np.linalg.norm(normals, axis=1)[:, None]
    assert np.allclose(np.sort(np.abs(normals), axis=1), face)
assert np.allclose(twin_vertices @ twin_axis, 0)
twin_sides = np.linalg.norm(edges(twin_vertices), axis=1)
assert np.allclose(twin_sides, twin_sides[0])
area0, area1 = section_area(vertices), section_area(twin_vertices)
side0, side1 = side_area(vertices, axis), side_area(twin_vertices, twin_axis)
assert abs(area1 / area0 - 1 / ROOT2) < 1e-10
assert abs(side1 / side0 - 2 / np.sqrt(3)) < 1e-10
final_length = length * np.linalg.norm(twin_axis)
layers = length * (axis @ n) / (a_nm / np.sqrt(3))

# --- Cubic elasticity and effects left out of the ideal stretch ---
stiffness = np.diag([c11 - c12] * 3 + [c44] * 3)
stiffness[:3, :3] += c12
compliance = np.linalg.inv(stiffness)


def stress_vector(t):
    return np.array([t[0, 0], t[1, 1], t[2, 2], t[1, 2], t[0, 2], t[0, 1]])


def young(line):
    v = stress_vector(np.outer(line, line))
    return 1 / (v @ compliance @ v)


E110, E100 = young(axis), young(twin_unit)
assert abs(E100 - (c11-c12)*(c11+2*c12)/(c11+c12)) < 1e-9


def mean_surface_stress(points, unit_line):
    total = np.zeros((3, 3))
    for edge in edges(points):
        width = np.linalg.norm(edge)
        tangent = edge / width
        total += width * (np.outer(tangent, tangent)
                          + np.outer(unit_line, unit_line))
    return -surface_stress * total / section_area(points)


rng = np.random.default_rng(4)
surface_strains = []
for points, line in ((vertices, axis), (twin_vertices, twin_unit)):
    mean_stress = mean_surface_stress(points, line)
    for _ in range(3):
        strain = rng.normal(size=(3, 3))
        strain = (strain + strain.T) / 2
        h = 1e-5
        plus, minus = I3 + h * strain, I3 - h * strain
        slope = (side_area(points @ plus, plus @ line)
                 - side_area(points @ minus, minus @ line)) / (2 * h)
        balance = (surface_stress * slope
                   + section_area(points) * np.sum(mean_stress * strain))
        assert abs(balance) < 1e-5
    projection = stress_vector(np.outer(line, line))
    surface_strains.append(projection @ compliance @ stress_vector(mean_stress))
surface_change = (1 + surface_strains[1]) / (1 + surface_strains[0]) - 1
twin_stress = load * area0 / area1
elastic_strain = twin_stress / E100

# Flat clamps stop the inclined twin planes and leave one wedge at each end.
plane_height = -(vertices @ n) / (axis @ n)
wedge_span = np.ptp(plane_height)
u = (np.arange(200) + .5) / 200
uu, ww = np.meshgrid(u, u)
section = (vertices[0] + uu[..., None] * (vertices[1] - vertices[0])
           + ww[..., None] * (vertices[3] - vertices[0]))
mean_wedge = np.mean(-(section @ n) / (axis @ n)) - plane_height.min()
assert abs(mean_wedge - wedge_span / 2) < 1e-9
swept = 1 - 2 * mean_wedge / length
clamped_stretch = 1 + swept * (ROOT2 - 1)
end_change = clamped_stretch / ROOT2 - 1
sideways = swept * length * np.linalg.norm(F @ axis - axis * (axis @ F @ axis))
slip_step = a_nm * (np.array([1, 0, -1]) / 2) @ axis

# Tensile work that just pays for the larger, differently faceted surface.
surface_cost = gamma100 * side1 - gamma111 * side0
balance_load = surface_cost / (area0 * (ROOT2 - 1))
closed_form = (4 * ROOT2 * (gamma100 - np.sqrt(3) * gamma111 / 2)
               / (short_diagonal * (ROOT2 - 1)))
assert abs(balance_load - closed_form) < 1e-10
assert load > balance_load
leading = (axis @ n) * (axis @ m)
trailing = (axis @ n) * (axis @ (np.array([2, -1, -1]) / np.sqrt(6)))
assert leading > trailing > 0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Twinning shear s", shear, "(dimensionless)", 6)
print("Principal stretches:", *[f"{x:.6f}" for x in stretches])
show("Largest stretch over atom pairs", pair_stretch.max(), "", 6)
show("Axis rotation and kink", kink, "degrees", 2)
print("Nearest, second neighbours after twinning:", near_count, second_count)
show("Nearest distance after reversed shear", wrong_distance, "a")
print("Twinning systems: total, to <100>, still <110>:",
      system_count, to_100, stay_110)
show("Schmid factor, leading partial", leading)
show("Schmid factor, trailing partial", trailing)
show("Half twinned: path stretch", half_path)
show("Half twinned: end-to-end stretch", half_chord)
print("Gold wire; material inputs are rough typical values")
show("Input lattice edge", a_nm, "nm", 2)
show("Input wire length", length, "nm", 0)
show("Input short diagonal", short_diagonal, "nm", 0)
show("Long diagonal", long_diagonal, "nm", 2)
print(f"Input C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
show("Input {111} surface energy", gamma111, "J/m^2", 1)
show("Input {100} surface energy", gamma100, "J/m^2", 1)
show("Input surface stress", surface_stress, "N/m", 1)
show("Input nominal tensile stress", load, "GPa", 1)
print(f"Input linear expansion coefficient: {expansion:.1e} 1/K")
show("Input heating between measurements", heating, "K", 0)
show("Final ideal length", final_length, "nm", 1)
show("Ideal elongation", 100 * (final_length / length - 1), "%", 2)
show("Twinned {111} layers, about", layers, "", 0)
show("Initial cross-section", area0, "nm^2", 1)
show("Final cross-section", area1, "nm^2", 1)
show("Final square side", twin_sides[0], "nm", 2)
show("Side-area ratio", side1 / side0)
show("Young modulus along <110>", E110, "GPa", 1)
show("Young modulus along <100>", E100, "GPa", 1)
show("True stress in loaded twin", twin_stress, "GPa", 3)
show("Elastic strain of loaded twin", 100 * elastic_strain, "%", 2)
show("Surface-stress strain, <110> wire", 100*surface_strains[0], "%", 2)
show("Surface-stress strain, <100> wire", 100*surface_strains[1], "%", 2)
show("Surface-stress change of final length", 100*surface_change, "%", 2)
show("Mean unswept length at each clamp", mean_wedge, "nm", 1)
show("Swept fraction with flat clamps", swept, "", 3)
show("Path stretch with flat clamps", clamped_stretch)
show("Clamp change of final length", 100 * end_change, "%", 2)
show("Sideways offset of unrotated ends, no bending", sideways, "nm", 1)
show("Thermal change of final length", 100*expansion*heating, "%", 2)
show("Axial gain of one ordinary slip step", slip_step, "nm", 3)
show("Nominal stress balancing surface energy", balance_load, "GPa", 3)
print("done: every assertion held")
```

Output:

```
Twinning shear s: 0.707107 (dimensionless)
Principal stretches: 1.414214 1.000000 0.707107
Largest stretch over atom pairs: 1.414214
Axis rotation and kink: 19.47 degrees
Nearest, second neighbours after twinning: 12 6
Nearest distance after reversed shear: 0.5774 a
Twinning systems: total, to <100>, still <110>: 12 2 10
Schmid factor, leading partial: 0.4714
Schmid factor, trailing partial: 0.2357
Half twinned: path stretch: 1.2071
Half twinned: end-to-end stretch: 1.1902
Gold wire; material inputs are rough typical values
Input lattice edge: 0.41 nm
Input wire length: 500 nm
Input short diagonal: 20 nm
Long diagonal: 28.28 nm
Input C11, C12, C44: 190, 160, 42 GPa
Input {111} surface energy: 1.3 J/m^2
Input {100} surface energy: 1.5 J/m^2
Input surface stress: 1.5 N/m
Input nominal tensile stress: 0.5 GPa
Input linear expansion coefficient: 1.4e-05 1/K
Input heating between measurements: 100 K
Final ideal length: 707.1 nm
Ideal elongation: 41.42 %
Twinned {111} layers, about: 1725
Initial cross-section: 282.8 nm^2
Final cross-section: 200.0 nm^2
Final square side: 14.14 nm
Side-area ratio: 1.1547
Young modulus along <110>: 82.2 GPa
Young modulus along <100>: 43.7 GPa
True stress in loaded twin: 0.707 GPa
Elastic strain of loaded twin: 1.62 %
Surface-stress strain, <110> wire: -0.19 %
Surface-stress strain, <100> wire: -0.53 %
Surface-stress change of final length: -0.33 %
Mean unswept length at each clamp: 10.0 nm
Swept fraction with flat clamps: 0.960
Path stretch with flat clamps: 1.3976
Clamp change of final length: -1.17 %
Sideways offset of unrotated ends, no bending: 226.3 nm
Thermal change of final length: 0.14 %
Axial gain of one ordinary slip step: 0.145 nm
Nominal stress balancing surface energy: 0.255 GPa
done: every assertion held
```
